# Why a Brief Isotropic Etch Improves Area Selectivity

**Q:** I deposit titanium dioxide on a patterned wafer. The growth area carries a film 10 nm thick. The non-growth area should be bare, but it has scattered nuclei about 3 nm in radius. A colleague proposes a short isotropic etch that removes 1 nm. The nuclei and the film are the same material, so the etch cannot tell them apart. Why should it help?

**A:** Because the etch removes the same depth from both, and the same depth is not the same fraction. To put numbers on this we need a precise model.

Let the film have thickness \(h\) and be so wide that its edges do not matter. Let each nucleus be a hemisphere of radius \(R\) resting on its flat face, well separated from its neighbours. The substrate does not etch, and it shields the flat face. The etch moves every exposed surface inward, along its own normal, by a depth \(d\). This depth is the same for film and nuclei, which is what "no chemical preference" means here.

An equivalent statement is easier to use: material survives if its distance to the original exposed surface is greater than \(d\).

For the film, the exposed surface is the top. A layer of thickness \(d\) goes and \(h-d\) remains, so the surviving fraction is

\[
f_{\rm film}=\frac{h-d}{h}=1-\frac dh .
\]

With \(d=1\) nm and \(h=10\) nm, the film loses 10 percent.

**Q:** And the nucleus? Does it stay a hemisphere as it shrinks?

**A:** Yes. Put the origin at the centre of the flat face and take a point \(\mathbf p\) inside the nucleus, at distance \(r\) from the origin. Any point \(\mathbf s\) on the dome has \(|\mathbf s|=R\), and the triangle inequality gives

\[
|\mathbf s-\mathbf p|\ \ge\ |\mathbf s|-|\mathbf p| = R-r .
\]

Equality holds when \(\mathbf s\) lies on the ray from the origin through \(\mathbf p\). That ray points upward or along the substrate, so it does meet the exposed dome. The distance from \(\mathbf p\) to the exposed surface is therefore \(R-r\). The point survives if \(R-r>d\), that is, if \(r<R-d\). What remains is a hemisphere of radius \(R-d\) with the same centre.

Its volume follows from horizontal slices. At height \(z\) the slice of the original nucleus is a disc of area \(\pi(R^2-z^2)\), so

\[
V=\int_0^R \pi(R^2-z^2)\,dz=\pi\left(R^3-\frac{R^3}{3}\right)=\frac{2\pi R^3}{3}.
\]

Replacing \(R\) by \(R-d\) and dividing by the original volume gives

\[
f_{\rm nuc}=\frac{(R-d)^3}{R^3}=\left(1-\frac dR\right)^3,\qquad d<R .
\]

For \(d\ge R\) nothing is left. In your case

\[
f_{\rm nuc}=\left(\frac23\right)^3=\frac{8}{27}=0.296,
\]

so the nucleus loses \(19/27\), or about 70 percent. Its volume falls from 56.5 to 16.8 nm³.

The survival rule can also be applied directly, without the volume formula. Filling the nucleus with points 0.1 nm apart and counting those deeper than 1 nm gives a loss of 70.34 percent, against 70.37 percent from the formula.

**Q:** I follow the algebra, but what is the physical cause?

**A:** The ratio of exposed area to volume. When the surface recedes by a further small depth, the volume removed is the exposed area \(A\) times that depth:

\[
\frac{dV}{dd}=-A .
\]

The fraction lost per unit depth, at the start of the etch, is therefore \(A/V\). The dome has area \(2\pi R^2\), so for the nucleus

\[
\frac AV=\frac{2\pi R^2}{2\pi R^3/3}=\frac3R=1.0\ {\rm nm^{-1}} .
\]

For a piece of film with top area \(a\), it is \(a/(ah)=1/h=0.1\ {\rm nm^{-1}}\). The nucleus starts by losing its material ten times faster, in relative terms.

After 1 nm the losses stand at 70 to 10 percent, a ratio of seven and not ten. The nucleus's area shrinks as it is etched, so its volume falls more slowly than at the start. The film's area stays constant.

**Q:** Is this about the nucleus being small, or about it being round?

**A:** Both matter, and changing one at a time shows it. Keep the 1 nm etch. A flat film only 3 nm thick would lose \(1/3\), or 33 percent. A hemisphere of radius 10 nm would lose \(1-0.9^3\), or 27 percent. Either change alone raises the loss from 10 percent to around 30. Together they give 70.

The factor 3 in \(3/R\) expresses the shape, and it has two parts. The mean height of a hemisphere, its volume divided by its base area \(\pi R^2\), is only \(2R/3\), which gives a factor \(3/2\). The dome has twice the area of the base, because the nucleus is attacked from the sides as well as from above, which gives a factor 2.

**Q:** Then the etch has to be isotropic? I could also use a directional plasma.

**A:** A directional etch still helps, but at a partial depth it removes less of the nucleus. Suppose it lowers every point of the dome vertically by \(d\), and material that reaches the substrate level is gone. What remains has the shape of the part of the original hemisphere above \(z=d\), moved down by \(d\). Its volume is

\[
V_{\rm vert}=\int_d^R\pi(R^2-z^2)\,dz
=\pi\left(\frac{2R^3}{3}-R^2d+\frac{d^3}{3}\right).
\]

Divide by \(2\pi R^3/3\) and write \(x=d/R\):

\[
f_{\rm vert}=1-\frac{3x}{2}+\frac{x^3}{2}=(1-x)^2\left(1+\frac x2\right).
\]

Multiplying out the right-hand side confirms the factoring. For \(x=1/3\) this is \(\frac49\cdot\frac76=0.519\), so the nucleus loses 48 percent instead of 70. The initial fractional loss per unit depth is \(3/(2R)\), half the isotropic value, because a vertical etch acts on the projected area \(\pi R^2\) and not on the dome area \(2\pi R^2\). The depth needed to erase the hemisphere is the same for both etches, since \(f_{\rm vert}\) also vanishes at \(d=R\), and an ideal vertical etch does not narrow the film's lines.

**Q:** How much does the selectivity itself improve?

**A:** That depends on which measure you use. Let \(t_{\rm film}\) be the film thickness and \(t_{\rm nuc}\) the thickness the nuclei would have if spread evenly over the non-growth area. Two common-sense measures are

\[
Q=\frac{t_{\rm film}}{t_{\rm nuc}},\qquad
S=\frac{t_{\rm film}-t_{\rm nuc}}{t_{\rm film}+t_{\rm nuc}}=\frac{Q-1}{Q+1}.
\]

The last form follows on dividing top and bottom by \(t_{\rm nuc}\). It can be written \(S=1-2/(Q+1)\), so \(S\) rises whenever \(Q\) rises.

The etch multiplies \(t_{\rm film}\) by \(f_{\rm film}\) and \(t_{\rm nuc}\) by \(f_{\rm nuc}\). Hence

\[
\frac{Q_{\rm after}}{Q_{\rm before}}
=\frac{1-d/h}{(1-d/R)^3}=\frac{0.9}{0.2963}=3.04 .
\]

The nucleus density cancels from this gain, but \(Q\) itself needs it. Take \(n=10^{11}\ {\rm cm^{-2}}\), which is \(10^{-3}\) per nm². Then

\[
t_{\rm nuc}=nV=10^{-3}\times56.55=0.0566\ {\rm nm}
\]

before the etch and 0.0168 nm after it. \(Q\) rises from 177 to 537, and \(S\) from 0.989 to 0.996. The shortfall \(1-S\) falls about threefold.

The plain difference \(t_{\rm film}-t_{\rm nuc}\) behaves differently: it drops from 9.94 to 8.98 nm. The film gives up 1 nm, while the sparse nuclei give up only 0.04 nm of mean thickness. The etch improves the ratio at the cost of wanted material.

**Q:** Could the etch ever make the ratio worse?

**A:** Yes, if the nucleus radius exceeds the film thickness by a large enough factor, which depends on the etch depth. The ratio improves when

\[
\left(1-\frac dR\right)^3<1-\frac dh .
\]

Take first the case \(R\le h\), with \(0<d<R\). The number \(1-d/R\) lies between 0 and 1, so its cube is smaller than itself. Also \(d/R\ge d/h\). Therefore

\[
\left(1-\frac dR\right)^3<1-\frac dR\le1-\frac dh ,
\]

and the ratio improves for every such depth.

For larger nuclei, find the radius \(R^*\) at which the two fractions are equal. Taking the cube root of both sides and solving for the radius,

\[
1-\frac{d}{R^*}=\left(1-\frac dh\right)^{1/3}
\quad\Rightarrow\quad
R^*=\frac{d}{1-(1-d/h)^{1/3}} .
\]

For your film and etch, \(R^*=29\) nm. For a very shallow etch, \((1-d/h)^{1/3}\approx1-d/(3h)\), which gives \(R^*\to3h=30\) nm. This is the radius at which \(3/R=1/h\).

Nuclei that start later than the film, from negligible size, and grow outward no faster than it does have \(R<h\). They are on the safe side.

**Q:** If 1 nm is good, why not etch until the nuclei are gone?

**A:** You can, if you can afford the film. For your 3 nm nuclei and 10 nm film:

| Etch depth (nm) | Nucleus left (%) | Film left (nm) |
|---|---:|---:|
| 0.5 | 57.9 | 9.5 |
| 1.0 | 29.6 | 9.0 |
| 2.0 | 3.7 | 8.0 |
| 3.0 | 0 | 7.0 |

Complete removal needs \(d=R\), and leaves a film of thickness \(h-R\). This shows what the etch cannot do. If the nuclei had started together with the film and grown equally fast, then \(R=h\), and clearing them would remove the whole film. To clear the nuclei and keep some film, the deposition must already have given the growth area a head start. The etch makes use of that head start; it does not create it. A partial etch would still raise \(Q\) at \(R=h\), by the factor \((1-d/h)^{-2}\), but the nuclei would remain.

**Q:** Suppose I etch 1 nm and then deposit again. Do I keep the threefold gain?

**A:** Not for a nucleus that survives. After the etch its radius is 2 nm and the film is 9 nm thick. If the next deposition adds 1 nm along the normal to both, you are back at 3 nm and 10 nm, with the old ratio. The difference \(h-R=7\) nm never changed.

The gain that can outlast regrowth comes from nuclei that are erased. Where a nucleus has vanished, the surface has to nucleate again, and the delay before that happens is a new head start. This assumes that the etch leaves the surface as resistant to nucleation as it was. If the etch damages a passivating layer, the layer must be restored before the next deposition.

This favours etching before the nuclei have grown large, since a hemispherical nucleus is erased only if \(R\le d\).

**Q:** My nuclei are not all the same size. What does 1 nm do to a mixture?

**A:** Consider a simple mixture. Nuclei appear at a constant rate during the deposition, start from negligible size, and grow in radius at a constant rate. The oldest has radius \(R_m\). Equal time intervals then produce equal numbers of nuclei and equal steps in radius, so the radii are spread evenly between 0 and \(R_m\).

The surviving fraction of the total volume is the volume left in nuclei larger than \(d\), divided by the original total. The common factors cancel:

\[
f_{\rm mix}=\frac{\int_d^{R_m}(R-d)^3\,dR}{\int_0^{R_m}R^3\,dR}
=\frac{(R_m-d)^4/4}{R_m^4/4}
=\left(1-\frac{d}{R_m}\right)^4 .
\]

The numerator was integrated with \(u=R-d\), which runs from 0 to \(R_m-d\). For \(R_m=3\) nm and \(d=1\) nm, the surviving fraction is \((2/3)^4=0.198\). The mixture loses 80 percent of its volume, more than the 70 percent lost by its largest members.

The fraction of nuclei erased is \(d/R_m\), or one third. These were the smallest ones and held only \((1/3)^4\), about 1 percent, of the original volume. Most of the 80 percent therefore comes from thinning nuclei that survive and can regrow. To judge a repeated process, count nuclei as well as measuring the amount of material.

**Q:** What if the nuclei etch more slowly than the film? They might have a different structure.

**A:** There is a wide margin. Let the nuclei recede by \(kd\) while the film recedes by \(d\). The advantage disappears when the surviving fractions are equal:

\[
\left(1-\frac{kd}{R}\right)^3=1-\frac dh
\quad\Rightarrow\quad
k=\frac Rd\left[1-\left(1-\frac dh\right)^{1/3}\right].
\]

For your numbers \(k=0.10\). With the film loss held at 1 nm, the nuclei would have to etch about ten times more slowly than the film before the ratio stopped improving. A delay in the start of etching on the nuclei can be judged in the same way, by the total depth they have lost at the end.

**Q:** Real nuclei are not perfect hemispheres, and some of them touch. How far does that move the 70 percent?

**A:** By a few percentage points for moderate departures from the model, but by much more for very flat nuclei.

Take shape first, at fixed nucleus volume. A flatter spherical cap that meets the substrate at 60 degrees, measured through the solid, loses 75 percent. A rounder one with a contact angle of 120 degrees loses 74 percent. Both exceed the hemisphere's 70 percent, and a very flat cap exceeds it by far: the loss is about 83 percent at 45 degrees and about 93 percent at 30 degrees. The reason lies in the exposed area. Reflect a nucleus in the substrate plane, and the nucleus and its image form a closed body with twice the volume and twice the exposed area. For a given volume a sphere has the least area, so the hemisphere has the least exposed area and the slowest initial loss. The same comparison holds at every later volume: whatever shape the etched cap has by then, its exposed area is at least that of a hemisphere of equal volume. The hemisphere therefore keeps the most material at any etch depth short of complete removal.

Now take contact between neighbours. Two nuclei touch if their centres are closer than \(2R\). For randomly placed centres, the mean number of others within that distance is \(n\pi(2R)^2=0.113\). The probability of finding none is \(e^{-0.113}\), so 10.7 percent of the nuclei touch a neighbour. Touching nuclei hide part of each other's surface. A merged pair with centres 3 nm apart loses 66 percent of its combined volume. Contact becomes more frequent as the density rises, and once the nuclei merge into a continuous layer the hemisphere model no longer applies.

**Q:** And on the film side? My lines are 50 nm wide, not infinite.

**A:** If both side walls are exposed, a line of width \(w\) also loses \(d\) from each side. The surviving fraction of its cross-section is

\[
\left(1-\frac dh\right)\left(1-\frac{2d}{w}\right)=0.9\times0.96=0.864 .
\]

The line loses 13.6 percent instead of 10, and the gain in \(Q\) falls from 3.0 to \(0.864/0.2963=2.9\). The selectivity hardly suffers, but the line is now 2 nm narrower, which may matter more to the device.

**Q:** How close is this model to a real titanium dioxide process?

**A:** The parameters are rough values for atomic layer deposition of titanium dioxide with an etch-back step. Nucleus size and density depend strongly on the surface and its preparation, so you should measure your own. One assumption open to doubt is that a curved nucleus a few nanometres across etches at the same rate as a flat film. Three departures from the ideal model can be sized.

The first is control of depth. If the etch removes 0.9 or 1.1 nm instead of 1.0 nm, the nucleus loses 66 or 75 percent, and the film 9 or 11 percent.

The second is graininess. At a rough density of 3.8 g/cm³, one TiO₂ unit occupies 0.035 nm³. The nucleus shrinks from about 1620 units to 480. A depth of 1 nm is only about three times the width of one unit, so a smooth receding surface is an approximation, and "about 70 percent" is as fine a statement as the model deserves.

The third is surface energy, which can favour removal from a curved surface. Let \(\gamma\) be the surface energy per area and \(\Omega\) the volume per unit. For a contact angle of 90 degrees, covering the substrate costs no net interface energy, so only the dome counts. Its energy is \(E=2\pi R^2\gamma\), and the number of units is \(N=2\pi R^3/(3\Omega)\). Then

\[
\frac{dE}{dN}=\frac{dE/dR}{dN/dR}
=\frac{4\pi R\gamma}{2\pi R^2/\Omega}=\frac{2\gamma\Omega}{R}.
\]

With a rough \(\gamma=0.5\ {\rm J/m^2}\) and \(R=3\) nm, this is 0.073 eV per unit. At 450 K the thermal energy \(k_BT\) is 0.039 eV. If the whole energy lowered the barrier of the rate-limiting step, the nucleus would initially etch faster by \(e^{0.0726/0.0388}\approx6.5\). That is an upper estimate for this radius and surface energy, not a prediction. It is very sensitive to both: the factor is 42 for \(\gamma=1\ {\rm J/m^2}\), and 17 once the radius has shrunk to 2 nm. Even if only a tenth of the energy entered the barrier, the nucleus would lose about 81 percent, instead of 70, while the film loses 1 nm. In a self-limited etch, where each cycle removes a layer set by the surface reaction, the effect may be much weaker. Its sign helps you: it would add to the geometric advantage.

**Q:** So how should I choose the etch depth?

**A:** Start from the largest nucleus you need to erase. If the nuclei and the film etch equally fast, the depth must be at least that nucleus's radius if it is a hemisphere, or its height if it is a flatter cap (2.2 nm at 60 degrees and 1.4 nm at 30 degrees, for the volume of your 3 nm hemisphere), and the film must be thick enough to lose the same depth. If you want only a better ratio at the end of the process, a shallower etch will do: here 1 nm buys a threefold gain for a tenth of the film. If you intend to deposit again, look at how many nuclei are erased, because the survivors can grow back. The numerical output lists the main values for this example.

## Table of computed values

```
nucleus radius 3.0 nm, film 10.0 nm, etch 1.0 nm
nucleus density 1.0e+11 cm^-2
nucleus volume before 56.55 nm^3
nucleus volume after 16.76 nm^3
nucleus loss, formula 70.37 %
nucleus loss, point count 70.34 %
film loss, formula 10.00 %
film loss, point count 10.00 %
nucleus area/volume 1.000 nm^-1
film area/volume 0.100 nm^-1
loss of a 3 nm film 33.3 %
loss of a 10 nm hemisphere 27.1 %
nucleus loss, vertical etch 48.1 %
gain in ratio Q 3.037
largest radius with a gain 28.98 nm
same limit for a 0.001 nm etch 30.00 nm
break-even nucleus/film etch-rate ratio 0.1035
mixed sizes: volume loss 80.2 %
mixed sizes: nuclei erased 33.3 %
mean nuclei thickness before 0.05655 nm, after 0.01676 nm
Q before 176.8, after 537.1
S before 0.98875, after 0.99628
thickness difference before 9.943 nm, after 8.983 nm
etch 0.5 nm: nucleus left 57.9 %, film left 9.5 nm
etch 1.0 nm: nucleus left 29.6 %, film left 9.0 nm
etch 2.0 nm: nucleus left 3.7 %, film left 8.0 nm
etch 3.0 nm: nucleus left 0.0 %, film left 7.0 nm
neglected effects:
loss at contact angle 60 deg, equal volume 75.4 %
loss at contact angle 120 deg, equal volume 73.8 %
nuclei touching a neighbour 10.7 %
loss of merged pair, centres 3.0 nm apart 65.9 %
loss of a 50 nm wide film line 13.6 %
etch 0.9 nm: nucleus loss 65.7 %, film loss 9.0 %
etch 1.1 nm: nucleus loss 74.6 %, film loss 11.0 %
volume per TiO2 unit 0.0349 nm^3 (density 3.8 g/cm^3)
TiO2 units in nucleus before 1620, after 480
surface energy 0.5 J/m^2, temperature 450 K
capillary energy per unit 0.0726 eV
thermal energy kT 0.0388 eV
upper estimate of capillary rate factor 6.5
```
